# Elastic electron distributions for a 1/ε cross section and their runaway threshold

## Dimensional argument

Electrons drift through a gas of density $N$ under a uniform field $E$. They collide elastically with the atoms, with momentum-transfer cross section $\sigma(\varepsilon)=C/\varepsilon$, where $\varepsilon$ is the electron energy. The constant $C$ has the dimension of energy times area, and so does $eE/N$. Their ratio

$$a=\frac{eE}{NC}$$

is therefore a pure number. For a constant cross section $\sigma_0$, by contrast, the field supplies an energy $eE/N\sigma_0$. Here it supplies none, and the one energy scale left is that of the gas, $T\equiv k_BT_g$.

The steady distribution can thus depend on energy only through $\varepsilon/T$, with $a$ and the mass ratio as parameters. For $\varepsilon\gg T$ no scale remains, which points to a power law whose exponent depends on the field. A power law can be too flat to be normalized, so a threshold field is to be expected. What remains is to find the exponent.

## Theorem

Let $m$ and $M$ be the electron and atom masses. Assume:

1. The electron swarm is uniform and unbounded, and so dilute that electrons do not collide with one another.
2. All collisions are elastic, $\sigma=C/\varepsilon$ holds at all energies, and the atoms have a Maxwellian distribution at $T_g$.
3. Leading order in $m/M$ suffices, and the velocity distribution is $f_0(\varepsilon)+f_1(\varepsilon)\cos\theta$, with $\theta$ measured from the force $eE$ (the two-term expansion).

Normalize by $\int_0^\infty\sqrt\varepsilon f_0\,d\varepsilon=1$ and define

$$B=\frac{M}{6m}\left(\frac{eE}{NC}\right)^2>0 .$$

Then a normalizable steady state exists if and only if $B<2/3$, and it is

$$f_0(\varepsilon)=A_0\left(1+\frac{B\varepsilon}{T}\right)^{-1/B}.$$

In terms of the field the condition is $E/N<2(C/e)\sqrt{m/M}$.

## Lemma 1: the energy equation

With $\delta=2m/M$ and $K=\delta NC\sqrt{2/m}$,

$$\frac{\partial}{\partial t}\left(\sqrt\varepsilon f_0\right)=K\frac{\partial}{\partial\varepsilon}\left\{\varepsilon\left[f_0+(T+B\varepsilon)\frac{\partial f_0}{\partial\varepsilon}\right]\right\}.\qquad(1)$$

**Proof, field part.** The field adds $(eE/m)\,\partial f/\partial v_z$ to the left side of the Boltzmann equation. In polar coordinates

$$\frac{\partial f}{\partial v_z}=\cos\theta\,\frac{\partial f_0}{\partial v}+\cos^2\theta\,\frac{\partial f_1}{\partial v}+\frac{\sin^2\theta}{v}f_1 .$$

Collisions with heavy atoms remove the $\cos\theta$ part at the rate $\nu=N\sigma v$, because scattering through an angle $\chi$ multiplies it, after averaging over azimuth, by $\cos\chi$. The energy changes slowly on the time scale $1/\nu$, so $\partial f_1/\partial t$ may be dropped, and the $\cos\theta$ terms balance:

$$\frac{eE}{m}\frac{\partial f_0}{\partial v}=-\nu f_1 .$$

Since $\partial/\partial v=mv\,\partial/\partial\varepsilon$,

$$f_1=-\frac{eE}{N\sigma}\frac{\partial f_0}{\partial\varepsilon}=-a\varepsilon\frac{\partial f_0}{\partial\varepsilon}.\qquad(2)$$

The average over angles uses $\langle\cos^2\theta\rangle=1/3$ and $\langle\sin^2\theta\rangle=2/3$:

$$\left.\frac{\partial f_0}{\partial t}\right|_E=-\frac{eE}{3mv^2}\frac{\partial(v^2f_1)}{\partial v}=-\frac{2eE}{3mv}\frac{\partial(\varepsilon f_1)}{\partial\varepsilon}.$$

Multiply by $\sqrt\varepsilon=v\sqrt{m/2}$ and insert (2):

$$\left.\frac{\partial(\sqrt\varepsilon f_0)}{\partial t}\right|_E=\frac{eE\,a}{3}\sqrt{\frac2m}\,\frac{\partial}{\partial\varepsilon}\left(\varepsilon^2\frac{\partial f_0}{\partial\varepsilon}\right).$$

The prefactor equals $KB$, because $KB=\frac{2m}{M}NC\sqrt{\frac2m}\cdot\frac{M}{6m}a^2=\frac{NCa^2}{3}\sqrt{\frac2m}$ and $NCa=eE$. This is the $B$ term of (1).

**Proof, collision part.** Let an atom have velocity $\mathbf V$. In its frame a very heavy atom leaves the electron speed unchanged, $|\mathbf v'-\mathbf V|=|\mathbf v-\mathbf V|$, so the energy change is

$$\Delta\varepsilon=m\mathbf V\cdot(\mathbf v'-\mathbf v).$$

Recoil adds a change of order $(m/M)\varepsilon$, whose square is of higher order. With $\langle V_iV_j\rangle=\delta_{ij}T/M$ and $|\mathbf v'-\mathbf v|^2=2v^2(1-\cos\chi)$,

$$\langle(\Delta\varepsilon)^2\rangle=\frac{2m^2v^2T}{M}(1-\cos\chi)=2\delta\varepsilon T(1-\cos\chi).$$

Half of this, multiplied by the collision rate and summed over angles, is the energy diffusion coefficient $D=\delta\nu\varepsilon T$. Third and higher moments of $\Delta\varepsilon$ are of order $(m/M)^2$, so the population $n=\sqrt\varepsilon f_0$ has the flux

$$\Gamma=An-\frac{\partial(Dn)}{\partial\varepsilon}$$

with some mean energy gain rate $A(\varepsilon)$. The gas alone must leave $n_{eq}\propto\sqrt\varepsilon e^{-\varepsilon/T}$ in equilibrium with $\Gamma=0$. Hence

$$A=D'+D\frac{n_{eq}'}{n_{eq}}=D'+D\left(\frac1{2\varepsilon}-\frac1T\right),$$

and, on substitution,

$$\Gamma=-Dn_{eq}\frac{\partial}{\partial\varepsilon}\frac{n}{n_{eq}}=-\delta\nu\varepsilon^{3/2}\left(f_0+T\frac{\partial f_0}{\partial\varepsilon}\right).$$

For the present cross section $\nu=NC\sqrt{2/m}\,\varepsilon^{-1/2}$, so $\delta\nu\varepsilon^{3/2}=K\varepsilon$. With $\partial n/\partial t=-\partial\Gamma/\partial\varepsilon$ this gives the remaining terms of (1). $\square$

Because $D\propto\sqrt\varepsilon$, we have $D'=\delta\nu T/2$ and $A=\delta\nu(T-\varepsilon)$. At $\varepsilon=3T$ the predicted values are $A/\delta\nu=-2T$ and $D/\delta\nu=3T^2$. Quadrature over exact two-body collisions with thermal atoms gave $-1.9996\,T$ and $2.9992\,T^2$. The expansion fails as $\varepsilon$ falls towards $(m/M)T$, where electrons are no faster than atoms. Half the mean-square energy change from exact collisions exceeds $D$ by 2%, 7% and 22% at $100$, $30$ and $10\,(m/M)T$. This range holds a negligible part of the population: about $3\times10^{-6}$ lies below $30\,(m/M)T$ in the 1 Td example below. In that example the picture of separate binary collisions fails sooner: the free path $\varepsilon/NC$ falls below the reduced electron wavelength near $1.2\times10^{-4}$ eV, or $330\,(m/M)T$. About $10^{-4}$ of the electrons lie below this energy at 1 Torr, and about 7% would at 760 Torr.

## Lemma 2: a normalizable steady state carries no flux

In a steady state the brace in (1) is a constant $J$:

$$\varepsilon\left[f_0+(T+B\varepsilon)f_0'\right]=J .\qquad(3)$$

The upward particle flux along the energy axis is $-KJ$. A nonzero value would need a source at one end of the axis and a sink at the other. Even if these are allowed, normalizability excludes $J\neq0$.

**Proof.** Take $R>0$ and the weight $w(\varepsilon)=(\varepsilon-R)(2R-\varepsilon)/R^3$ on $[R,2R]$. It vanishes at both ends, its integral is $1/6$, and it obeys $0\le w\le1/(4R)$ and $|w'|\le1/R^2$. Multiply (3) by $w$, integrate, and integrate the $f_0'$ term by parts:

$$\frac J6=\int_R^{2R}\left\{w\varepsilon-\left[w\varepsilon(T+B\varepsilon)\right]'\right\}f_0\,d\varepsilon .$$

On this interval $w\varepsilon\le1/2$. The derivative has two parts:

$$|w'|\,\varepsilon(T+B\varepsilon)\le\frac{2T}{R}+4B,\qquad w\,(T+2B\varepsilon)\le\frac{T}{4R}+B .$$

Since $1\le\sqrt{\varepsilon/R}$ there,

$$\frac{|J|}6\le\left(\frac12+5B+\frac{9T}{4R}\right)\frac1{\sqrt R}\int_R^{2R}\sqrt\varepsilon\,|f_0|\,d\varepsilon .$$

If $\sqrt\varepsilon f_0$ is integrable, the right side tends to zero as $R\to\infty$. The left side does not depend on $R$, so $J=0$. $\square$

The reason can be seen in the tail. For $B\ne1$ and $\varepsilon\gg T$, equation (3) has the particular solution $f_0=J/[(1-B)\varepsilon]$, as substitution shows. Then $\sqrt\varepsilon f_0\propto\varepsilon^{-1/2}$, whose integral diverges.

## Proof of the theorem

By Lemma 2, a normalizable steady state obeys (3) with $J=0$, that is

$$\frac{f_0'}{f_0}=-\frac1{T+B\varepsilon}.$$

Integration gives $\ln f_0=-B^{-1}\ln(1+B\varepsilon/T)+\text{const}$, which is the stated law. It is the one candidate, up to a factor.

Near zero energy $\sqrt\varepsilon f_0$ is integrable. At high energy it behaves as $\varepsilon^{1/2-1/B}$, which is integrable if and only if $1/2-1/B<-1$, or $B<2/3$. At $B=2/3$ the integrand falls as $1/\varepsilon$ and the norm diverges logarithmically; for larger $B$ it diverges as a power. The sole candidate then fails, so there is no normalizable steady state. Solving $B=2/3$ for the field gives $a=2\sqrt{m/M}$. $\square$

For $B<2/3$ the substitution $y=B\varepsilon/T$ gives the constant:

$$\frac1{A_0}=\left(\frac TB\right)^{3/2}\int_0^\infty\frac{\sqrt y\,dy}{(1+y)^{1/B}}=\left(\frac TB\right)^{3/2}\mathrm{Beta}\left(\frac32,\frac1B-\frac32\right).$$

As $B\to0$, $(1+B\varepsilon/T)^{-1/B}\to e^{-\varepsilon/T}$, the Maxwellian of the gas.

**Remark: why 2/3.** Multiply (1) by $\sqrt\varepsilon$ and integrate by parts, for a distribution whose tail falls fast enough:

$$\frac{d\langle\sqrt\varepsilon\rangle}{dt}=-\frac K2\int_0^\infty\sqrt\varepsilon\left[f_0+(T+B\varepsilon)f_0'\right]d\varepsilon .$$

The terms are $\int\sqrt\varepsilon f_0=1$, $\int\sqrt\varepsilon f_0'=-\frac12\int\varepsilon^{-1/2}f_0$ and $\int\varepsilon^{3/2}f_0'=-\frac32$, so

$$\frac{d\langle\sqrt\varepsilon\rangle}{dt}=\frac K4\left[3B-2+T\left\langle\frac1\varepsilon\right\rangle\right].\qquad(4)$$

Field heating and recoil change the mean speed at constant rates, whatever the shape of the distribution. Below $B=2/3$ recoil wins, and the thermal term can cancel the difference. For $1/2\le B<2/3$ it does so only in the limit: the steady mean speed is infinite, and from a Maxwellian at $T_g$ the mean speed keeps rising at a falling rate. At $B=0.6$, $\langle\sqrt\varepsilon\rangle$ is $7.9$, $26$ and $103\,\sqrt T$ at $Kt=10^2$, $10^3$ and $10^4\sqrt T$. At or above $2/3$ field heating at least offsets recoil, and the thermal term, which is positive, makes the mean speed rise.

## Moments and their earlier thresholds

The same substitution gives, for $-3/2<p<1/B-3/2$,

$$\langle\varepsilon^p\rangle=\left(\frac TB\right)^p\frac{\mathrm{Beta}(3/2+p,\,1/B-3/2-p)}{\mathrm{Beta}(3/2,\,1/B-3/2)} .$$

For $p=1$ the ratio of Beta functions is $(3/2)/(1/B-5/2)$, hence

$$\langle\varepsilon\rangle=\frac{3T/2}{1-5B/2},\qquad B<\frac25 .\qquad(5)$$

The drift velocity is the average of $v\cos\theta$. With (2) and an integration by parts,

$$W=\frac13\int_0^\infty v\sqrt\varepsilon f_1\,d\varepsilon=-\frac a3\sqrt{\frac2m}\int_0^\infty\varepsilon^2f_0'\,d\varepsilon=\frac{2a}3\langle v\rangle,\qquad B<\frac12 .\qquad(6)$$

The boundary term $\varepsilon^2f_0$ vanishes at infinity when $1/B>2$, which is also the condition for finite $\langle v\rangle$.

The norm, the drift velocity and the mean energy thus give three thresholds, and higher moments diverge earlier still: $\langle\varepsilon^2\rangle$ at $B=2/7$, and the diffusion coefficient $\langle v/N\sigma\rangle/3\propto\langle\varepsilon^{3/2}\rangle$ at $B=1/3$ (0.97 and 1.05 Td in the worked example, whose 1 Td state therefore has infinite energy variance). For $2/5\le B<1/2$ the steady state has infinite mean energy but absorbs finite power $eEW$. For $1/2\le B<2/3$ it is normalizable, yet its drift velocity is infinite. In either range a swarm that starts with finite energy cannot settle in all its averages. Multiplying (1) by $\varepsilon$ gives

$$\frac{d\langle\varepsilon\rangle}{dt}=K\left[(2B-1)\langle\sqrt\varepsilon\rangle+T\langle\varepsilon^{-1/2}\rangle\right],$$

which is positive for $B\ge1/2$. For $2/5\le B<1/2$ the mean energy also keeps rising while the tail fills in: solving (1) at $B=0.45$ from a Maxwellian at $T_g$ gives $32$, $128$ and $483\,T$ at $Kt=10^2$, $10^3$ and $10^4\sqrt T$.

A particle simulation with moving atoms, free flights in the field and isotropic scattering tests the law without the two-term expansion or equation (1). For $B=0.2$ and $M/m=1000$ it gave $\langle\sqrt{\varepsilon/T}\rangle=1.531$ against 1.518 from the law. The fraction above $10T$ was 0.0455 against 0.0428, and the drift speed agreed within about 1%. A Maxwellian of equal mean energy would put 0.0186 above $10T$. The 6% difference in the tail contains sampling noise and corrections for finite mass ratio and anisotropy, which this run does not separate.

## Proposition: self-similar runaway for $B>2/3$

When $\varepsilon\gg T$, drop $T$ from (1). No energy scale remains, but $K^2t^2$ is an energy. Set

$$f_0=s^{-3/2}\varphi(x),\qquad x=\varepsilon/s,\qquad s=(Kt)^2 .$$

Then $\sqrt\varepsilon f_0=s^{-1}\sqrt x\,\varphi$. With $\dot s/s=2/t$, the left side of (1) is $-(2/ts)\,(x^{3/2}\varphi)'$. The right side is $Ks^{-3/2}(x\varphi+Bx^2\varphi')'$, and $Ks^{-1/2}=1/t$. Therefore

$$-2\left(x^{3/2}\varphi\right)'=\left(x\varphi+Bx^2\varphi'\right)' .$$

Integrate once. The constant is zero because no electrons enter at zero energy:

$$\frac{\varphi'}\varphi=-\frac1{Bx}-\frac2{B\sqrt x},\qquad\varphi\propto x^{-1/B}e^{-4\sqrt x/B}.$$

At small $x$ the integrand $\sqrt x\,\varphi\propto x^{1/2-1/B}$ is integrable if and only if $B>2/3$. The runaway solution is normalizable where the steady one is not, with the marginal value excluded from both.

With $u=\sqrt x$ the moments are Gamma functions, since $\int x^{1/2+p}\varphi\,dx\propto\Gamma(3+2p-2/B)\,(B/4)^{3+2p-2/B}$. The ratios to $p=0$ give

$$\langle\sqrt\varepsilon\rangle=\frac{3B-2}4Kt,\qquad\langle\varepsilon\rangle=\frac{(2B-1)(3B-2)}8(Kt)^2 .\qquad(7)$$

The first agrees with (4) at $T=0$. Solving (1) in time for $B=1.2$, with $T$ retained and an initial Maxwellian at $T_g$, gave $\langle\varepsilon\rangle=2.81\times10^7\,T$ at $Kt=10^4\sqrt T$; (7) gives $2.80\times10^7\,T$. Near the threshold the approach is slow: at the same time the mean energy is still 1.09, 1.23 and 1.96 times the value (7) for $B=0.8$, $0.75$ and $0.7$. The profile $\varphi$ piles electrons up at small $x$, where $T$ cannot be dropped, and the positive thermal term of (4) lifts them out: $\varphi$ puts 4.5%, 13% and 43% of the electrons below $10T$, while the solution of (1) holds 1.5%, 3.3% and 7.0% there.

The fraction left below $10T$ shows the three regimes. From $Kt=10^2\sqrt T$ to $10^4\sqrt T$ it stays at 0.870 for $B=0.3$, and falls from 0.025 to $6.6\times10^{-5}$ for $B=1.2$. At $B=2/3$ it falls from 0.28 to 0.11. There the norm of $\varphi$ diverges logarithmically at small $x$ and is cut off near $\varepsilon\sim T$, which suggests a late decay as $1/\ln t$; two values do not establish that law.

## Worked example

Take a model gas with $M=40$ u, $C=0.20$ eV nm² and $T_g=300$ K at 1 Torr. Then $T=0.02585$ eV, $M/m=72916$ and $N=3.22\times10^{16}$ cm⁻³. One townsend (Td) is $10^{-21}$ V m², or $10^{-3}$ V nm². The threshold is

$$\frac EN=\frac{2\times0.20}{\sqrt{72916}}\ \text{V nm}^2=1.48\ \text{Td}.$$

The mean energy and the drift velocity already diverge at 1.15 and 1.28 Td.

At 1 Td, $a=10^{-3}/0.20=0.005$, and

$$B=\frac{72916}6(0.005)^2=0.304,\qquad\langle\varepsilon\rangle=\frac{1.5\times0.02585}{1-2.5\times0.304}\ \text{eV}=0.16\ \text{eV}.$$

The drift velocity is $6.3\times10^4$ cm/s. The fraction above 1 eV is 0.018, some 56 times that of a Maxwellian with the same mean energy. At 0.5 Td, $B=0.076$, the mean energy is 0.048 eV, and the fraction above 1 eV is only $4\times10^{-7}$.

At 2 Td, $B=1.215$ and the elastic model runs away. With $K=1.047\times10^5$ eV$^{1/2}$/s, (7) puts the mean energy at 10 eV after

$$t=\frac1K\sqrt{\frac{8\times10\ \text{eV}}{1.43\times1.65}}\approx56\ \mu\text{s}.$$

Integrating $W=(2a/3)\sqrt{2/m}\,\langle\sqrt\varepsilon\rangle$ over this time gives a drift of 26 cm. In the field of 0.644 V/cm that is 17 eV of work per electron: 10 eV is kept and 7 eV has gone to the atoms. These figures drop $T$, and here $Kt$ is only $36\sqrt T$. With $T$ retained and an initial Maxwellian at $T_g$, (1) reaches 10 eV sooner, after about 47 μs, while the drift stays near 26 cm.

## Where the model stops

**Anisotropy.** From (2) and the law, $f_1/f_0=a\varepsilon/(T+B\varepsilon)<a/B$. This bound is 0.033 and 0.016 at 0.5 and 1 Td. At 2 Td there is no steady state, and the self-similar solution with (2) gives $f_1/f_0=(a/B)(1+2\sqrt x)$ instead. This has no upper bound, but it is only 0.015 at the mean speed, where $\sqrt x=(3B-2)/4=0.41$, and it grows slowly while $\varphi$ falls exponentially in $\sqrt x$. The two-term expansion is therefore sound here for all but a negligible part of the electrons.

**Inelastic collisions.** Let every electron that reaches 10 eV return at once to zero energy. The flux is then nonzero, and (3) has a solution on the finite range that vanishes at $\varepsilon_1=10$ eV:

$$f_0\propto h(\varepsilon)\int_\varepsilon^{\varepsilon_1}\frac{dx}{x(T+Bx)h(x)},\qquad h=\left(1+\frac{B\varepsilon}T\right)^{-1/B}.$$

Its mean energy is unchanged at 0.5 Td to the digits given, 7% lower at 1 Td (0.15 eV), and 1.6 eV at 2 Td. The runaway is replaced by a steady state set by the inelastic threshold. Finite inelastic cross sections would shift these values. The two-term expansion fails close to $\varepsilon_1$, where $f_0$ vanishes: at 2 Td $f_1/f_0$ exceeds 0.1 above 9 eV, for 0.2% of the electrons.

**The cross section.** Pure $s$-wave scattering with phase shift $\eta$ has $\sigma=4\pi\hbar^2\sin^2\eta/(2m\varepsilon)$. A constant $\eta$ gives the assumed law, with $C$ at most 0.479 eV nm²; the chosen $C$ means $\sin^2\eta=0.42$. In real atoms $\eta$ varies with energy, so the law can serve over a limited range at best. The model gas has the mass of argon but not its cross section: at 0.16 eV it has $\sigma\approx1.2$ nm², orders of magnitude above that of argon near its Ramsauer minimum. For general $\sigma$ the same steps give $f_0'/f_0=-1/(T+b)$ with $b=(eE)^2/(3\delta N^2\sigma^2\varepsilon)$. If $\varepsilon\sigma$ grows without limit at high energy, $b/\varepsilon\to0$, the tail becomes steeper than any power, and the threshold disappears. If instead $\varepsilon\sigma\to0$, as for momentum transfer by atoms at very high energy, then $b/\varepsilon\to\infty$, the tail is flatter than any power, and the zero-flux solution is not normalizable at any field. Lemma 2 does not carry over: if $\sigma$ falls as a power steeper than $\varepsilon^{-3/2}$, a solution with flux, whose tail is proportional to $\sigma$, is normalizable, but it needs a source at low energy. The energy gained per free path, relative to $\varepsilon$, also grows without limit there, so the two-term expansion fails; in a real gas inelastic collisions act long before that range.

**The real setting.** The temperature and the values of $E/N$ lie in the range of drift tubes, in which transport data for processing plasmas are measured; the lengths below refer to 1 Torr. At 1 Td the energy relaxation length at the mean energy is about 2.8 mm, short against a drift path of several centimetres. The length grows in proportion to $\varepsilon$, however, and is about 1.7 cm at 1 eV, so the tail is not fully developed over such a path. A path of 3 cm spans only 0.97 V, and 28% of the steady mean energy is carried by electrons above that energy. Solving (1) from a Maxwellian at $T_g$ up to a mean drift of 3 cm gives a mean energy of 0.14 eV and a fraction above 1 eV of 0.015, against the steady 0.16 eV and 0.018. These values are for an unbounded swarm. An electron gains energy from the field only by moving along it, so the electrons above 1 eV are almost all ahead of the 3 cm mark. Following position as well as energy, with an absorbing anode 3 cm from the starting point and no wall behind it, gives a time-averaged mean energy of about 0.08 eV in the gap and a fraction above 1 eV of order $10^{-6}$. At 1 Torr a gap this short does not show the steady law. The 26 cm of the 2 Td runaway would also exceed such a gap. At fixed $E/N$ all these lengths scale as $1/N$, so only the product of density and gap length matters: at 20 Torr the same 3 cm span 19 V, and the relaxation length at 1 eV is below 1 mm. Electron-electron collisions, estimated at the 1 Td mean energy, proceed at 0.3% (deflection rate) to 0.5% (energy drag by slower electrons) of the elastic energy-loss rate for $10^6$ electrons per cm³, and match it at a few times $10^8$ cm⁻³. Processing discharges often hold $10^9$ to $10^{11}$ cm⁻³ (rough values). Above about 0.5 eV the ratio of the drag to the elastic loss rate falls about as $1/\varepsilon$. The drag then exceeds the elastic loss below roughly 0.7 to 1 eV at $10^9$ cm⁻³ and below roughly 55 to 90 eV at $10^{11}$ cm⁻³; the ranges correspond to Coulomb logarithms for electron temperatures of 0.1 and 3 eV. The power law should not be used below these energies; at the upper densities this is the whole range below the inelastic threshold. The distribution is close to a Maxwellian only over a narrower range, where electron-electron energy diffusion also exceeds field heating. Solving the steady equation at 1 Td with the electron-electron term, the local temperature $-f_0/f_0'$ reaches 1.5 times its bulk value near 0.4 eV at $10^9$ cm⁻³ and near 2.5 eV at $10^{11}$ cm⁻³, and the mean energy falls from 0.16 eV to 0.11 and 0.10 eV.

## Values computed for the example and the checks

```
REDUCED-UNIT TESTS (energy in kTg)
energy gain rate/(delta nu) at 3 kTg: -1.9996
energy diffusion/(delta nu) at 3 kTg: 2.9992
simulation: B = 0.2, M/m = 1000
 <sqrt(energy)>: simulated 1.5307, law 1.5184
 fraction > 10 kTg: simulated 0.0455, law 0.0428
 same, Maxwellian of equal mean: 0.0186
 drift speed: simulated 0.05017, law 0.04959
fraction below 10 kTg at reduced times 1e2 and 1e4:
 B = 0.3: 8.699e-01, 8.696e-01
 B = 2/3: 2.840e-01, 1.126e-01
 B = 1.2: 2.501e-02, 6.645e-05
B = 1.2, time 1e4: mean energy 2.8106e+07
 self-similar prediction 2.8000e+07
WORKED EXAMPLE
pressure 1.0 Torr, gas 300 K, atom 40 u
C = 0.20 eV nm2, kTg = 0.02585 eV
N = 3.219e+16 cm^-3, M/m = 72916, delta = 2.743e-05
s-wave limit of C: 0.479 eV nm2; C/limit = 0.418
E/N where mean energy diverges (B=2/5): 1.147 Td
E/N where drift diverges (B=1/2): 1.283 Td
E/N where the norm diverges (B=2/3): 1.481 Td
E/N = 0.5 Td: E = 0.161 V/cm, B = 0.0760
E/N = 1.0 Td: E = 0.322 V/cm, B = 0.3038
E/N = 2.0 Td: E = 0.644 V/cm, B = 1.2153
0.5 Td: mean 0.0479 eV, drift 1.969e+04 cm/s
 fraction above 1 eV: 3.955e-07
1.0 Td: mean 0.1613 eV, drift 6.295e+04 cm/s
 fraction above 1 eV: 1.837e-02
 Maxwellian with the 1 Td mean, above 1 eV: 3.302e-04
K = 1.047e+05 sqrt(eV)/s
2 Td runaway: mean reaches 10 eV in 55.7 us
 drift distance in that time: 26.4 cm
NEGLECTED EFFECTS
0.5 Td: largest f1/f0 = 0.0329
1.0 Td: largest f1/f0 = 0.0165
2.0 Td: largest f1/f0 = 0.0082
0.5 Td, loss at 10 eV: mean 0.0479 eV
1.0 Td, loss at 10 eV: mean 0.1495 eV
2.0 Td, loss at 10 eV: mean 1.5829 eV
1 Td, at mean energy: free path 25.1 um
 energy relaxation length 2.76 mm
 energy relaxation time 3.83 us
 e-e rate/elastic loss rate at 1e+06 cm^-3: 3.02e-03
 rates equal near 3.3e+08 cm^-3
```
